# Composition modulation in an alloy grown on a rotating wafer

## Question

An InGaAs film is grown by molecular beam epitaxy on InP. The indium and gallium cells stand still and emit steadily, while the wafer turns at a constant 10 turns per minute about its own normal. Neither cell illuminates the wafer evenly. Consider a point at distance $r=20$ mm from the rotation axis, where the growth rate averaged over one turn is $G=1$ µm/h.

Assume that every arriving indium or gallium atom stays in the film and that arsenic is in excess, so that the two metal fluxes fix both the growth rate and the indium fraction $x$. The turn-averaged indium fraction is 0.53. The following values are rough but typical: each cell is $L=200$ mm from the wafer centre, in a direction tilted by $\psi=30^\circ$ from the wafer normal, and the azimuths of the two cells differ by $\Delta=90^\circ$.

**(a)** Show that the composition is periodic in depth, even though the growth rate varies during a turn. Find the period. When is there no modulation, and when is the period shorter?

**(b)** Treat each cell as a small source that obeys the cosine law and is aimed at the wafer centre. Find its flux at the point relative to that at the centre, first in full and then to first order in $r/L$.

**(c)** Find the amplitude of the composition modulation in the arriving flux.

**(d)** Suppose that the rate of 1 µm/h had instead been measured at the wafer centre. What would the period be at $r=20$ mm?

**(e)** The film consists of atomic layers of height $d=0.2934$ nm. During growth, a fraction $S=0.8$ of the indium available at the surface stays at the growing surface instead of being buried. How much of the modulation survives, and does its period change?

**(f)** What bulk diffusion coefficient would reduce the modulation to $1/e$ in one hour at growth temperature? At what rotation speed would one turn deposit one atomic layer, and what would that do to the modulation?

## Model answers

### (a) The period

Let $f$ be the number of turns per unit time and $T=1/f$ the time of one turn. The cells are fixed and steady, so the fluxes at the chosen point depend only on its angular position. That position recurs after $T$. The growth rate $R(t)$ and the composition $x(t)$ of the material being deposited therefore satisfy

$$R(t+T)=R(t),\qquad x(t+T)=x(t).$$

Let $z(t)$ be the film thickness at time $t$, which is also the height above the substrate of the material deposited at that time. During one turn it grows by

$$z(t+T)-z(t)=\int_t^{t+T}R(t')\,dt'.$$

The derivative of the right side with respect to $t$ is $R(t+T)-R(t)=0$, so the increase does not depend on when the turn begins. By the definition of the average rate it equals $GT$. Since $R>0$, each height corresponds to one deposition time, and the composition can be written as a function $X(z)$ of height. Then

$$X(z+GT)=X\big(z(t+T)\big)=x(t+T)=x(t)=X(z).$$

The composition repeats with the period

$$\boxed{\Lambda=GT=\frac{G}{f}}$$

The variation of $R$ within a turn stretches some parts of the profile and compresses others, but it leaves the repeat distance unchanged.

Ten turns per minute are 600 turns per hour, and 1 µm is 1000 nm. Hence

$$\Lambda=\frac{1000\ \text{nm/h}}{600\ \text{turns/h}}=1.67\ \text{nm}.$$

Numerical integration of the growth with the full source geometry of part (b) gives a spacing of 1.667 nm between successive composition maxima.

Two simple cases have no modulation:

- On the rotation axis the point does not move through the flux pattern, so both fluxes are constant.
- If the two cells had the same direction and the same geometry, both fluxes would rise and fall in proportion. The growth rate would still vary, but $x$ would not.

The period is shorter if the flux pattern itself repeats within a turn. With $n$ identical repeats per turn, the argument above holds with $T/n$ in place of $T$, and the period becomes $\Lambda/n$. For example, two equal indium cells on opposite sides, with two equal gallium cells midway between them, give $n=2$ and a period of 0.833 nm.

### (b) The flux of one cell

Put the origin at the wafer centre and the $z$ axis along the wafer normal. Measure the angle $\theta$ of the point from the azimuth of the cell. The positions of cell and point are

$$\mathbf s=L(\sin\psi,0,\cos\psi),\qquad \mathbf p=r(\cos\theta,\sin\theta,0).$$

Define $\rho=r/L$ and $u=\rho\sin\psi\cos\theta$, so that $\mathbf p\cdot\mathbf s=L^2u$. The distance $\ell$ between cell and point follows from

$$\ell^2=|\mathbf p-\mathbf s|^2=r^2+L^2-2L^2u=L^2(1+\rho^2-2u).$$

The flux on the wafer is proportional to $\cos\alpha\cos\beta/\ell^2$. Here $\alpha$ is the emission angle from the cell axis, which has direction $-\mathbf s/L$, and $\beta$ is the angle of incidence from the wafer normal:

$$\cos\alpha=\frac{(\mathbf p-\mathbf s)\cdot(-\mathbf s)}{\ell L}=\frac{L^2-L^2u}{\ell L}=\frac{L(1-u)}{\ell},\qquad \cos\beta=\frac{L\cos\psi}{\ell}.$$

The flux is therefore proportional to $L^2\cos\psi\,(1-u)/\ell^4$. At the centre, where $u=0$ and $\ell=L$, this expression is $\cos\psi/L^2$. Dividing by it gives

$$\frac{F}{F_0}=\frac{L^4(1-u)}{\ell^4}=\frac{1-u}{(1+\rho^2-2u)^2}.$$

To first order in $\rho$ the term $\rho^2$ drops out and $(1-2u)^{-2}\approx1+4u$. Thus

$$\frac{F}{F_0}\approx(1-u)(1+4u)\approx1+3u=1+\varepsilon\cos\theta,\qquad \varepsilon=3\rho\sin\psi.$$

The factor 3 has a simple origin. To this order $1/\ell$ is proportional to $1+u$. The inverse-square law thus contributes $2u$, and the angle of incidence contributes another $u$. The emission factor contributes $(1-u)(1+u)\approx1$, which has no first-order term. The side of the wafer nearer the cell receives more.

For the given numbers, $\rho=20/200=0.10$ and $\varepsilon=3\times0.10\times0.50=0.150$. The flux from each cell swings by about 15 % either side of its mean.

### (c) The amplitude in the arriving flux

The indium fraction is $x=F_{\rm In}/(F_{\rm In}+F_{\rm Ga})$, so $x/(1-x)=F_{\rm In}/F_{\rm Ga}$. Take the logarithm and then a small variation. Because

$$\delta\ln\frac{x}{1-x}=\frac{\delta x}{x}+\frac{\delta x}{1-x}=\frac{\delta x}{x(1-x)},$$

it follows that

$$\frac{\delta x}{x(1-x)}=\frac{\delta F_{\rm In}}{F_{\rm In}}-\frac{\delta F_{\rm Ga}}{F_{\rm Ga}}.$$

Only the difference between the relative flux variations changes the composition. Measure $\theta$ from the indium cell, so that the gallium cell is at $\theta=\Delta$. By part (b),

$$\delta x=x(1-x)\,\varepsilon\,[\cos\theta-\cos(\theta-\Delta)]
=-2x(1-x)\,\varepsilon\sin\frac{\Delta}{2}\,\sin\!\left(\theta-\frac{\Delta}{2}\right).$$

The minus sign affects the phase alone. The amplitude is

$$\delta x_0=2x(1-x)\,\varepsilon\sin\frac{\Delta}{2}
=2\times0.53\times0.47\times0.150\times0.707=0.0528.$$

The full flux expression gives 0.0522, about 1 % less than the first-order value. The arriving composition thus swings between roughly 0.48 and 0.58. The amplitude grows in proportion to $r$ to this order. It is zero for $\Delta=0$, as found in part (a), and largest for cells on opposite sides, $\Delta=180^\circ$.

If indium and gallium atoms are taken to add equal thickness, the full expression also gives a growth-rate swing of $\pm10.5$ % within each turn. By part (a), this swing does not alter $\Lambda$.

### (d) A rate measured at the centre

The period depends on the turn-averaged rate at the point itself. The first-order term $3u$ averages to zero, so the second order is needed. With $A=\rho^2-2u$ and $(1+A)^{-2}\approx1-2A+3A^2$,

$$(1+\rho^2-2u)^{-2}\approx1-2\rho^2+4u+12u^2.$$

Multiplying by $1-u$ and keeping terms up to second order gives

$$\frac{F}{F_0}\approx1+3u-2\rho^2+(12-4)u^2=1+3u-2\rho^2+8u^2.$$

Over a turn $\langle u\rangle=0$, and $\langle u^2\rangle=\tfrac12\rho^2\sin^2\psi$ because $\langle\cos^2\theta\rangle=\tfrac12$. Therefore

$$\frac{\langle F\rangle}{F_0}\approx1-2\rho^2+4\rho^2\sin^2\psi
=1-0.020+0.010=0.990.$$

The full expression also averages to 0.990. Both cells have the same $L$ and $\psi$, so the growth rate is reduced by this same factor. The period at $r=20$ mm would be

$$\Lambda=0.990\times1.667\ \text{nm}=1.650\ \text{nm}.$$

Rotation thus removes the first-order nonuniformity from the total thickness, but leaves it in the film as a modulation in depth. At $\psi=45^\circ$ the second-order correction vanishes too, since $4\sin^2\psi=2$.

### (e) Atomic layers and segregation

One period contains $1.667/0.2934=5.68$ atomic layers, so the continuous profile is sampled rather coarsely.

**Layering.** A layer collects all atoms that arrive while the film thickens by $d$. It therefore records the average of the incoming composition over that thickness. For a component $\cos qz$ with $q=2\pi/\Lambda$,

$$\frac1d\int_{z-d/2}^{z+d/2}\cos qz'\,dz'
=\frac{\sin(qz+qd/2)-\sin(qz-qd/2)}{qd}
=\frac{\sin(qd/2)}{qd/2}\cos qz.$$

Here $qd/2=\pi d/\Lambda=0.553$, and the factor is $0.525/0.553=0.950$.

**Segregation.** Let $c_n$ be the indium arriving during layer $n$, $s_n$ the indium passed up from that layer, and $x_n$ the indium buried in it, each measured per site of a layer. Consider the film after the average amount of surface indium has become steady. Assume that a small reserve of surface gallium then fills the sites that this indium leaves, so that each layer's worth of arriving metal buries one full layer. The indium available is $s_{n-1}+c_n$, so

$$s_n=S(s_{n-1}+c_n),\qquad x_n=(1-S)(s_{n-1}+c_n)=\frac{1-S}{S}\,s_n.$$

For the modulated part, write $c_n$ and $s_n$ as the real parts of $c\,e^{iqdn}$ and $s\,e^{iqdn}$. The first relation becomes

$$s=S\,(s\,e^{-iqd}+c)\quad\Rightarrow\quad s=\frac{S\,c}{1-S\,e^{-iqd}}.$$

The buried amplitude relative to the arriving one is then

$$\frac{|x|}{|c|}=\frac{1-S}{|1-S\,e^{-iqd}|}=\frac{1-S}{\sqrt{1-2S\cos qd+S^2}}.$$

With $qd=1.106$ and $\cos qd=0.448$, this is

$$\frac{0.20}{\sqrt{1-0.717+0.640}}=0.208.$$

For $q=0$ the factor is 1, so the mean composition is preserved in this steady state. The model does not describe the first layers, during which the surface indium builds up: on a clean surface, filling them completely at this rate would take more gallium than has arrived. For $S=0$ the factor is 1 at every $q$, because nothing is passed on.

The surviving amplitude is

$$0.0522\times0.950\times0.208=0.0103,$$

about one fifth of the arriving modulation in this constant-$S$ model (the last section shows that a real film may keep considerably more). Both processes multiply a wave of given $q$ by a constant and leave $q$ unchanged, so the period stays at 1.67 nm. A layer-by-layer simulation confirms this, with an amplitude of 0.0103 and a period of 1.667 nm. Since 5.68 is not a whole number, individual layers do not repeat their compositions from one period to the next. The period belongs to the wave that the layers sample.

### (f) Diffusion and faster rotation

If the film is treated as continuous and the diffusion coefficient $D$ as constant, bulk interdiffusion obeys $\partial x/\partial t=D\,\partial^2x/\partial z^2$. Inserting $\delta x=a(t)\cos qz$ gives $\dot a=-q^2Da$, so $a(t)=a(0)\,e^{-q^2Dt}$. The amplitude falls to $1/e$ when $q^2Dt=1$:

$$D=\frac{\Lambda^2}{4\pi^2t}=\frac{(1.667\times10^{-7}\ \text{cm})^2}{4\pi^2\times3600\ \text{s}}
=1.95\times10^{-19}\ \text{cm}^2/\text{s}.$$

A much smaller $D$ leaves the modulation intact, while a much larger one erases it in the older part of the film. The threshold is low because the period is short: it scales as $\Lambda^2$.

One atomic layer per turn requires $\Lambda=d$, hence

$$f=\frac Gd=\frac{1000\ \text{nm/h}}{0.2934\ \text{nm}}=3408\ \text{turns/h}=56.8\ \text{turns/min}.$$

Each layer then collects the atoms of one complete turn. The layering factor becomes $\sin\pi/\pi=0$, and the modulation between layers disappears in this model. The cancellation requires that atoms be incorporated layer by layer and that the speed match the local growth rate.

### The model and a real film

The growth rate, rotation speed and composition are in the usual range for InGaAs on InP. The least certain inputs are the source geometry and $S$. Real crucibles are extended and shaped, so their flux need not follow the small-source law. This changes the amplitude in part (c), but not the relation $\Lambda=G/f$. The value $S=0.8$ is a rough one for growth near 500 °C and depends on the conditions. With this constant value the surface would carry on average $Sx/(1-S)=2.1$ layers' worth of indium, more than a single layer can hold, so the segregation model gives only an estimate of the amplitude. The estimate also depends on how gallium fills the layers. If gallium stayed where it landed and each layer closed when full, the surviving amplitude would be about 0.019 instead of 0.0103, with the same period. Within the constant-$S$ model, segregation lowers the amplitude far more than layering does (0.208 against 0.950), but this ranking need not hold in a real film. Suppose the surface holds at most one layer, with indium fraction $s$ in exchange equilibrium with the layer below, $s/(1-s)=K\,x/(1-x)$. For dilute indium this gives $S=K/(1+K)$, so $K=4$ corresponds to $S=0.8$. At $x=0.53$ the surface is already about 0.82 indium and responds weakly: $ds/dx=K/[1+(K-1)x]^2=0.60$. The modulation then sees an effective $S$ of $0.60/1.60=0.37$, the segregation factor of part (e) becomes 0.70, and the surviving amplitude is about 0.035. For $K=20$ the factor is 0.91, close to that of layering. The period is the same in all these cases, while the amplitude 0.0103 may be too low by a factor of three or four.

Strain also makes indium-rich layers taller. The lattice parameter of InAs exceeds that of GaAs by about 7 %. With a rough factor of 2 for the elastic response of a film held to the substrate, the layer height varies by about

$$2\times0.07\times0.052\approx0.7\ \%$$

either side of its mean, before layering and segregation are included. This does not change the period as long as $G$ is the measured rate of thickness increase. The same holds if some indium evaporates at a rate that repeats every turn: $G$ must then be the actual film rate, not the one inferred from the arriving flux.

The result suggests a way to identify the cause of an observed modulation. With the growth rate held fixed, doubling the rotation speed should halve a period caused by the sources, provided that the new period is still longer than two atomic layers. Below that limit the layers sample the wave too coarsely, and a longer period appears in the film. A modulation of another origin need not respond in this way.

## Computed results

```
growth rate, turn average: 1.00 um/h
rotation speed: 10.0 turns/min
time of one turn: 6.00 s
turns per hour: 600
period from the quotient: 1.667 nm
period measured in the simulated film: 1.667 nm
period with opposed pairs of cells: 0.833 nm
mean indium fraction: 0.53
cell distance: 200 mm
cell tilt: 30 degrees
azimuth between cells: 90 degrees
distance from axis: 20 mm
relative flux swing of one cell, 3 rho sin(tilt): 0.150
amplitude of x, first-order formula: 0.0528
amplitude of x, full geometry: 0.0522
growth-rate swing within a turn: +-10.5 %
turn-averaged flux relative to centre: 0.9900
same ratio from the formula: 0.9900
period here if 1 um/h holds at the centre: 1.650 nm
lattice parameter of InP: 0.5869 nm
height of one atomic layer: 0.2934 nm
atomic layers per period: 5.68
segregated fraction S: 0.80
amplitude factor from layering: 0.950
amplitude factor from segregation: 0.208
amplitude of x left in the film: 0.0103
period of the layered, segregated film: 1.667 nm
lattice parameters InAs, GaAs: 0.6058, 0.5653 nm
strain factor for layer height: 2.0
layer-height swing before segregation: +-0.72 %
D that leaves 1/e after one hour: 1.95e-19 cm2/s
fraction left, finite-difference diffusion: 0.3680
speed for one atomic layer per turn: 56.8 turns/min
```
